# Does constant-speed sweeping of a conditioner overwear the inner pad?: a numerical check

```python
# Result under test: a small nonrotating conditioner disc, swept radially at
# constant speed over a rotating pad, gives radius-independent Preston wear
#   h0 = K p a^2 W / (2 v)     (azimuthal mean, one one-way pass)
# with leading relative excess [(1-w/W)^2 a^2/4 + v^2/W^2] / (2 r^2).
# a: disc radius, v: sweep speed, W: pad angular speed, w: disc spin,
# r: pad radius, K: Preston coefficient, p: pressure.
# Lengths in mm, times in s. "Sliding length" is wear depth divided by K p.
import numpy as np
from scipy.constants import minute, hour

disc_radius = 20.0
sweep_speed = 100.0
centre_min, centre_max = 50.0, 350.0
pad_rpm, locked_rpm = 93.0, 90.0
preston, pressure = 1e-10, 1e4          # 1/Pa, Pa
radii = [80.0, 160.0, 240.0, 320.0]
pad_speed = 2 * np.pi * pad_rpm / minute
cycle_time = 2 * (centre_max - centre_min) / sweep_speed
nodes, weights = np.polynomial.legendre.leggauss(80)


def follow_points(r, rpm, cycles, n_azimuth):
    """Follow material pad points in time; return slide, contact time, visits."""
    spin = 2 * np.pi * rpm / minute
    dt = 1e-4
    t = (np.arange(round(cycles * cycle_time / dt)) + 0.5) * dt
    phase = t % cycle_time
    outward = phase < cycle_time / 2
    centre = np.where(outward, centre_min + sweep_speed * phase,
                      centre_max - sweep_speed * (phase - cycle_time / 2))
    velocity = np.where(outward, sweep_speed, -sweep_speed)
    near = np.abs(centre - r) < disc_radius
    t, centre, velocity = t[near], centre[near], velocity[near]
    slide, contact, visits = [], [], []
    for start in 2 * np.pi * np.arange(n_azimuth) / n_azimuth:
        x = r * np.cos(start + spin * t)
        y = r * np.sin(start + spin * t)
        touching = (x - centre)**2 + y**2 < disc_radius**2
        speed = np.hypot(-spin * y - velocity, spin * x)
        slide.append(np.sum(speed[touching]) * dt)
        contact.append(np.sum(touching) * dt)
        flags = touching.astype(int)
        visits.append(flags[0] + np.sum(np.diff(flags) == 1))
    return np.array(slide), np.array(contact), np.array(visits)


def disc_average(r, a, sweep, spin=0.0, power=1.0):
    """Azimuthal mean of the time integral of |V|^power in one outward pass."""
    angle = np.pi / 2 * nodes
    y = a * np.sin(angle)
    half = a * np.cos(angle)
    x = np.sqrt(r**2 - y**2)
    low = np.maximum(-half, x - centre_max)
    high = np.maximum(low, np.minimum(half, x - centre_min))
    s = ((low + high) / 2)[:, None] + ((high - low) / 2)[:, None] * nodes
    v = sweep(x[:, None] - s)
    vx = (spin - pad_speed) * y[:, None] - v
    vy = pad_speed * x[:, None] - spin * s
    inner = np.sum(weights * np.hypot(vx, vy)**power / v, axis=1)
    inner = inner * (high - low) / 2
    return np.sum(weights * np.pi / 2 * half / x * inner) / (2 * np.pi)


def constant(speed):
    return lambda c: speed + 0 * c


def excess(r, a, spin=0.0):
    return ((1 - spin / pad_speed)**2 * a**2 / 4
            + (sweep_speed / pad_speed)**2) / (2 * r**2)


ideal = disc_radius**2 * pad_speed / (2 * sweep_speed)
depth_nm = preston * pressure * ideal * 1e6
passes_per_hour = hour / (cycle_time / 2)
print(f"disc radius {disc_radius:.0f} mm, sweep speed {sweep_speed:.0f} mm/s")
print(f"disc centre from {centre_min:.0f} to {centre_max:.0f} mm")
print(f"pad speed {pad_rpm:.0f} rpm = {pad_speed:.3f} rad/s")
print(f"Preston coefficient {preston:.1e} 1/Pa, pressure {pressure/1e3:.0f} kPa")
print(f"sweep cycle {cycle_time:.1f} s, pad turns per cycle "
      f"{cycle_time*pad_rpm/minute:.2f}")
print(f"ideal sliding length per pass {ideal:.2f} mm")
print(f"ideal wear per pass {depth_nm:.2f} nm")
print(f"ideal wear per hour {depth_nm*passes_per_hour/1e3:.2f} um")

# Direct motion of pad points against the formulas
n_cycles = 10
visits_law = disc_radius * pad_speed / (np.pi * sweep_speed)
chord_law = np.pi * disc_radius / 2
print(f"formula: visits per pass {visits_law:.3f}, mean chord {chord_law:.2f} mm")
times = []
for r in radii:
    slide, contact, visits = follow_points(r, pad_rpm, n_cycles, 97)
    per_pass = slide.mean() / (2 * n_cycles)
    ratio = per_pass / ideal
    quad = disc_average(r, disc_radius, constant(sweep_speed)) / ideal
    law = 1 + excess(r, disc_radius)
    count = visits.mean() / (2 * n_cycles)
    duration = contact.sum() / visits.sum()
    chord = slide.sum() / visits.sum()
    contact_per_pass = contact.mean() / (2 * n_cycles)
    times.append(contact_per_pass)
    assert abs(ratio - quad) < 4e-3       # time step and azimuth sampling
    assert abs(quad - law) < 6e-4         # fourth-order terms
    assert abs(count / visits_law - 1) < 0.03
    assert abs(chord / chord_law - 1) < 0.03
    assert abs(duration * pad_speed * r / chord_law - 1) < 0.03
    assert abs(contact_per_pass * 2 * sweep_speed * r / disc_radius**2 - 1) < 0.02
    assert slide.min() / slide.mean() > 0.9
    print(f"r={r:.0f} mm: wear/ideal followed {ratio:.4f}, "
          f"quadrature {quad:.4f}, formula {law:.4f}")
    print(f"  visits/pass {count:.3f}, time/visit {duration*1e3:.2f} ms, "
          f"slide/visit {chord:.2f} mm")
    print(f"  contact time/pass {contact_per_pass*1e3:.2f} ms; local wear/mean "
          f"{slide.min()/slide.mean():.3f} to {slide.max()/slide.mean():.3f}")
print(f"contact-time ratio, 80 to 320 mm: {times[0]/times[-1]:.3f}")
inner_wear = disc_average(80.0, disc_radius, constant(sweep_speed))
outer_wear = disc_average(320.0, disc_radius, constant(sweep_speed))
print(f"wear ratio, 80 to 320 mm: {inner_wear/outer_wear:.4f}")

# Sweep locked to rotation: uniform mean, but unworn patches
print(f"locked case {locked_rpm:.0f} rpm: pad turns per cycle "
      f"{cycle_time*locked_rpm/minute:.2f}")
locked_ideal = ideal * locked_rpm / pad_rpm
for r in radii:
    slide, contact, visits = follow_points(r, locked_rpm, 1, 720)
    mean_ratio = slide.mean() / 2 / locked_ideal
    assert abs(mean_ratio - 1) < 0.03
    assert slide.min() == 0
    print(f"  r={r:.0f} mm: mean/ideal {mean_ratio:.3f}, unworn share "
          f"{np.mean(slide == 0):.3f}, max/mean {slide.max()/slide.mean():.2f}")

# Disc spin: the excess formula against quadrature
for spin in (0.0, pad_speed, -pad_speed):
    value = disc_average(320.0, disc_radius, constant(sweep_speed), spin) / ideal
    assert abs((value - 1) / excess(320.0, disc_radius, spin) - 1) < 0.1
full_radius, spin_rpm = 50.0, 100.0
print(f"full-size disc radius {full_radius:.0f} mm, wear ratio 110 to 290 mm:")
for label, rpm in (("still", 0.0), ("co-rotating", spin_rpm),
                   ("counter-rotating", -spin_rpm)):
    spin = 2 * np.pi * rpm / minute
    pair = [disc_average(r, full_radius, constant(sweep_speed), spin)
            for r in (110.0, 290.0)]
    print(f"  {label} at {abs(rpm):.0f} rpm: {pair[0]/pair[1]:.4f}")

# Speed exponent n: wear should vary as r^(n-1) for a tiny slow disc
for power in (0.0, 0.8, 1.0):
    tiny = [disc_average(r, 1.0, constant(1.0), power=power)
            for r in (80.0, 320.0)]
    assert abs(tiny[0] / tiny[1] / (80 / 320)**(power - 1) - 1) < 1e-3
    print(f"speed exponent {power:.1f}: wear ratio 80 to 320 mm "
          f"{tiny[0]/tiny[1]:.3f}")

# Mistaken correction: sweep speed proportional to 1/r
tiny = [disc_average(r, 1.0, lambda c: 200.0 / c) for r in (80.0, 320.0)]
assert abs(tiny[0] / tiny[1] / (80 / 320) - 1) < 1e-3
real = [disc_average(r, disc_radius, lambda c: sweep_speed * 200.0 / c)
        for r in (80.0, 320.0)]
print(f"sweep speed as 1/r ({sweep_speed:.0f} mm/s at 200 mm): wear ratio "
      f"80 to 320 mm {real[0]/real[1]:.3f}")

# Turning points: partial coverage and a short dwell
dwell = 0.1
circle = 2 * np.pi * (np.arange(200000) + 0.5) / 200000
for r in (centre_min, centre_max):
    partial = disc_average(r, disc_radius, constant(sweep_speed)) / ideal
    share = np.mean(2 * r * np.abs(np.sin(circle / 2)) < disc_radius)
    added = pad_speed * r * share * dwell
    assert abs(added / (disc_radius * pad_speed * dwell / np.pi) - 1) < 0.02
    print(f"turning point {r:.0f} mm: wear/ideal {partial:.3f}, "
          f"{dwell:.1f} s dwell adds {added/(2*ideal):.3f}")

# Pivoted arm at constant angular speed, disc path through the pad centre
arm = 400.0


def arm_radius(angle):
    return np.sqrt(2 * arm**2 * (1 - np.cos(angle)))


slopes = []
for r in (80.0, 320.0):
    angle = 2 * np.arcsin(r / (2 * arm))
    slope = (arm_radius(angle + 1e-5) - arm_radius(angle - 1e-5)) / 2e-5
    assert abs(slope / (arm**2 * np.sin(angle) / r) - 1) < 1e-6
    slopes.append(slope)
print(f"pivoted arm {arm:.0f} mm: tiny slow disc wear ratio 80 to 320 mm "
      f"{slopes[1]/slopes[0]:.3f}")
print("verified")
```

Output:

```
disc radius 20 mm, sweep speed 100 mm/s
disc centre from 50 to 350 mm
pad speed 93 rpm = 9.739 rad/s
Preston coefficient 1.0e-10 1/Pa, pressure 10 kPa
sweep cycle 6.0 s, pad turns per cycle 9.30
ideal sliding length per pass 19.48 mm
ideal wear per pass 19.48 nm
ideal wear per hour 23.37 um
formula: visits per pass 0.620, mean chord 31.42 mm
r=80 mm: wear/ideal followed 1.0161, quadrature 1.0161, formula 1.0160
  visits/pass 0.625, time/visit 40.34 ms, slide/visit 31.68 mm
  contact time/pass 25.20 ms; local wear/mean 0.977 to 1.007
r=160 mm: wear/ideal followed 1.0040, quadrature 1.0040, formula 1.0040
  visits/pass 0.622, time/visit 20.15 ms, slide/visit 31.46 mm
  contact time/pass 12.52 ms; local wear/mean 0.987 to 1.009
r=240 mm: wear/ideal followed 1.0018, quadrature 1.0018, formula 1.0018
  visits/pass 0.621, time/visit 13.44 ms, slide/visit 31.44 mm
  contact time/pass 8.34 ms; local wear/mean 0.986 to 1.010
r=320 mm: wear/ideal followed 1.0011, quadrature 1.0010, formula 1.0010
  visits/pass 0.621, time/visit 10.08 ms, slide/visit 31.42 mm
  contact time/pass 6.25 ms; local wear/mean 0.987 to 1.008
contact-time ratio, 80 to 320 mm: 4.029
wear ratio, 80 to 320 mm: 1.0151
locked case 90 rpm: pad turns per cycle 9.00
  r=80 mm: mean/ideal 1.017, unworn share 0.293, max/mean 2.02
  r=160 mm: mean/ideal 1.004, unworn share 0.099, max/mean 1.89
  r=240 mm: mean/ideal 1.002, unworn share 0.099, max/mean 1.80
  r=320 mm: mean/ideal 1.001, unworn share 0.299, max/mean 2.11
full-size disc radius 50 mm, wear ratio 110 to 290 mm:
  still at 0 rpm: 1.0278
  co-rotating at 100 rpm: 1.0044
  counter-rotating at 100 rpm: 1.1006
speed exponent 0.0: wear ratio 80 to 320 mm 4.000
speed exponent 0.8: wear ratio 80 to 320 mm 1.320
speed exponent 1.0: wear ratio 80 to 320 mm 1.000
sweep speed as 1/r (100 mm/s at 200 mm): wear ratio 80 to 320 mm 0.263
turning point 50 mm: wear/ideal 0.475, 0.1 s dwell adds 0.160
turning point 350 mm: wear/ideal 0.506, 0.1 s dwell adds 0.159
pivoted arm 400 mm: tiny slow disc wear ratio 80 to 320 mm 0.921
verified
```
